# Mirror symmetry and px–s coupling at top and bridge sites

**Question.** An adsorbed atom has a valence orbital \(p_x\) that lies parallel to the surface. When the atom sits directly above a surface atom, this orbital does not couple to the \(s\) orbital beneath it, however close the two atoms are. When the adsorbate moves to a bridge site between two surface atoms lined up along \(x\), the same \(p_x\) couples to the difference of their \(s\) orbitals, though not to the sum. Why does the site make this difference, and how strong is the coupling that is allowed?

## The mechanism: two lobes of opposite sign

Let \(z\) be the surface normal and put the adsorbate at \(x=0\). The orbital \(p_x\) has a positive lobe at \(x>0\) and an equal negative lobe at \(x<0\). An \(s\) orbital centred directly beneath has the same value at \((x,y,z)\) and at \((-x,y,z)\). Whatever the positive lobe adds to the overlap integral, the negative lobe takes away:

\[
\langle s|p_x\rangle=\int s(x,y,z)\,p_x(x,y,z)\,d^3r=0 .
\]

The orbitals do occupy common space. Their overlap vanishes by cancellation, not by distance.

At the bridge, the right-hand orbital \(s_R\) lies nearer the positive lobe and the left-hand orbital \(s_L\) nearer the negative one. Each overlaps \(p_x\), with opposite signs. In the sum \(s_R+s_L\) the two contributions cancel. In the difference \(s_R-s_L\) the sign of the second orbital is reversed, and the contributions add.

Coupling depends on the Hamiltonian as well as on overlap, so the picture must be turned into a statement about matrix elements.

## The mirror rule

Let \(M\) be the reflection \(x\to-x\) in the plane through the adsorbate. It preserves inner products, and \(M^2=1\). Consider one electron without spin-orbit coupling, and assume that its Hamiltonian \(H\), including the potential of all the atoms, is unchanged by the reflection: \(MHM=H\). For orbitals \(u\) and \(v\),

\[
\langle u|H|v\rangle=\langle u|MHM|v\rangle=\langle Mu|H|Mv\rangle .
\]

The first equality uses the symmetry of \(H\); the second moves one \(M\) onto each orbital. If \(Mu=\pi_u u\) and \(Mv=\pi_v v\), with each parity \(\pi\) equal to \(+1\) or \(-1\), then

\[
\langle u|H|v\rangle=\pi_u\pi_v\langle u|H|v\rangle .
\]

For opposite parities the element equals its own negative and must be zero. Replacing \(H\) by 1 gives the same rule for the overlap.

**Top site.** Here \(Ms=s\) and \(Mp_x=-p_x\), so both \(\langle s|H|p_x\rangle\) and \(\langle s|p_x\rangle\) vanish. The height of the adsorbate was not used.

**Bridge along \(x\).** Neither \(s\) orbital has a parity of its own, because the reflection exchanges them: \(Ms_L=s_R\). Therefore

\[
\langle s_L|H|p_x\rangle=\langle Ms_L|H|Mp_x\rangle=-\langle s_R|H|p_x\rangle .
\]

Write \(h=\langle s_R|H|p_x\rangle\), so that the left-hand element is \(-h\). The sum gives \(h+(-h)=0\), and the difference gives \(h-(-h)=2h\).

**Bridge along \(y\).** If the two surface atoms are lined up along \(y\) instead, both lie in the mirror plane \(x=0\). Each \(s\) orbital is then even by itself, and so are their sum and difference. Neither couples to \(p_x\). The direction of the bridge matters as much as the number of atoms.

Symmetry proves the zeros. For the odd pair it merely removes the reason for a zero; the size of \(h\) has to come from the shape of the orbitals and the potential.

## What the symmetry of the surroundings does

The rule needs a symmetric \(H\), not just symmetric orbitals. Place a unit positive charge at distance \(a\) from the adsorbate on the \(+x\) side. Near the adsorbate it produces a field of magnitude \(F=e/(4\pi\varepsilon_0a^2)\). An electron is attracted towards the charge, so to leading order its potential energy changes by a constant minus \(eFx\). The constant contributes nothing because \(\langle s|p_x\rangle=0\). What remains is

\[
\Delta H_{s,p_x}\simeq-eF\,\langle s|x|p_x\rangle .
\]

Both \(x\) and \(p_x\) are odd, so their product is even and the integral need not vanish. The top-site coupling is now allowed, although the overlap is still zero.

## From matrix elements to a coupling strength

Normalise the odd pair. With \(\sigma=\langle s_L|s_R\rangle\), the squared norm of \(s_R-s_L\) is \(1+1-2\sigma\), so the normalised orbital is

\[
A=\frac{s_R-s_L}{\sqrt{2(1-\sigma)}} .
\]

Let \(S_R=\langle s_R|p_x\rangle\). Since the difference doubles each element,

\[
H_{Ap}=\frac{2h}{\sqrt{2(1-\sigma)}}=\frac{\sqrt2\,h}{\sqrt{1-\sigma}},\qquad
S_{Ap}=\frac{\sqrt2\,S_R}{\sqrt{1-\sigma}} .
\]

\(H_{Ap}\) alone is not a good measure of coupling. Moving the zero of energy by \(c\) adds \(cS_{Ap}\) to it, and a choice of zero has no physical effect. The cure is to make the two orbitals orthogonal while treating them alike (Löwdin orthogonalisation). Write \(S\) for \(S_{Ap}\). The inverse square root of the overlap matrix has the form

\[
\begin{pmatrix}1&S\\S&1\end{pmatrix}^{-1/2}=\begin{pmatrix}\alpha&\beta\\\beta&\alpha\end{pmatrix}.
\]

Its square must be the inverse of the overlap matrix, which requires

\[
\alpha^2+\beta^2=\frac1{1-S^2},\qquad 2\alpha\beta=-\frac{S}{1-S^2}.
\]

Multiplying the Hamiltonian matrix by this matrix on both sides gives the off-diagonal element

\[
t=(\alpha^2+\beta^2)H_{Ap}+\alpha\beta(E_A+E_p),
\]

where \(E_A\) and \(E_p\) are the diagonal elements. Hence

\[
t=\frac{H_{Ap}-S_{Ap}(E_A+E_p)/2}{1-S_{Ap}^2}.
\]

A shift \(c\) adds \(cS_{Ap}\) to the first term of the numerator and removes it through the second, so \(t\) is unchanged. At the top site both the Hamiltonian element and the overlap vanish, and \(t=0\) as well. The sign of \(t\) reverses if one orbital is multiplied by \(-1\); only its magnitude matters. That magnitude still depends on which orbitals are orthogonalised together; here the set is just the two orbitals named.

## Why the allowed element is not zero

Let the adsorbate be at height \(z_0\) above a bridge of length \(a\). The distance to either surface atom is \(d=\sqrt{(a/2)^2+z_0^2}\). A \(p\) orbital transforms like a vector, so \(p_x\) can be split into a part \(p_\parallel\) pointing from the adsorbate towards the right-hand atom and a part \(p_\perp\) across that bond:

\[
p_x=\frac{a}{2d}\,p_\parallel+\frac{z_0}{d}\,p_\perp .
\]

The \(p_\perp\) part has zero overlap with \(s_R\), by the same mirror argument applied to the plane that contains the bond and is perpendicular to \(p_\perp\). This leaves

\[
S_R=\frac{a}{2d}\,S_\sigma(d),
\]

where \(S_\sigma\) is the overlap for a \(p\) orbital pointing straight at the \(s\) orbital. For an isolated pair of atoms, the Hamiltonian element follows the same law. A third atom generally breaks the mirror symmetry about the bond and corrects it.

The geometric factor \(a/(2d)\) tends to 1 when the adsorbate sinks into the line of the bridge, and to 0 when it is far above. At large height the overlap \(S_\sigma\) decays too.

## Numbers for fluorine above indium

Take fluorine \(2p_x\) above indium \(5s\) orbitals, in the regime of an unreconstructed, indium-terminated InP(001) surface. The rough inputs are an In–In spacing of 0.415 nm and a fluorine height of 0.20 nm at the top site and 0.12 nm at the bridge. They are not optimised positions.

The orbitals come from spherically averaged Hartree–Fock atoms in the def2-SVP basis, with an effective core potential on indium. \(H\) is the PBE one-electron matrix built from superposed neutral-atom densities. The basic clusters contain one fluorine atom and one or two indium atoms. The full numerical output follows the text.

At the top site, the overlap and the coupling between \(p_x\) and the \(s\) orbital beneath are zero to the printed digits. The coupling remains zero when the cluster is turned to a general orientation. A \(2p\) orbital pointing down at the same indium atom has \(t=-1.74\) eV, so the atoms are close enough to interact strongly. The zero belongs to the orientation of \(p_x\).

A unit charge 0.415 nm to one side gives \(F=8.36\) V/nm. The dipole integral is 0.01088 nm, and the field formula predicts

\[
t\simeq-8.36\times0.01088\ \text{eV}=-0.091\ \text{eV}.
\]

The full potential of the charge gives \(-0.090\) eV. This charge is unscreened and the density is held fixed; the field is a local atomic-scale one, more than a hundred times the bulk breakdown field of InP (about 0.05 V/nm), so ordinary device fields give a far smaller coupling. A single neutral indium neighbour at the same lateral distance, in the surface, gives only about \(-0.003\) eV. The integration error of that small value was not measured separately, so it shows that the effect is small and no more.

At the bridge, \(d=0.240\) nm and the geometric factor is 0.866. The axial overlap is 0.1059, so \(S_R=0.866\times0.1059=0.0917\). The Hamiltonian elements are \(-1.904\) eV for \(s_R\) and \(+1.904\) eV for \(s_L\), as the mirror requires. For an isolated F–In pair with the same geometry the element is \(-1.943\) eV, and the direction law reproduces it. The second indium atom therefore changes the magnitude of this raw element by about 2%. That figure depends on the zero of energy; the orthogonalised coupling of \(s_R\) and \(p_x\) changes by about 8%, from \(-0.99\) to \(-0.91\) eV.

With \(\sigma=0.0719\), the factor \(\sqrt2/\sqrt{1-\sigma}\) is 1.468. Thus

\[
H_{Ap}=1.468\times(-1.904)=-2.795\ \text{eV},\qquad
S_{Ap}=1.468\times0.0917=0.1346 .
\]

The diagonal energies are \(E_A=-8.708\) eV and \(E_p=-12.757\) eV, with mean \(-10.732\) eV. The coupling is

\[
t=\frac{-2.795+0.1346\times10.732}{1-0.1346^2}\ \text{eV}
=\frac{-1.351}{0.982}\ \text{eV}\approx-1.38\ \text{eV}.
\]

With the zero of energy used here, the overlap correction removes about half of \(H_{Ap}\). Another zero would change that fraction but not \(t\), which is why the raw element should not be read as the coupling. The even pair has \(t=0\).

The extra digits serve the arithmetic, not the accuracy. At this geometry, symmetric orthogonalisation of the two orbitals gives an allowed coupling of about 1.4 eV in magnitude. One-sided schemes, also independent of the zero of energy, give other numbers: \(-1.09\) eV if \(p_x\) is kept fixed and \(A\) is made orthogonal to it, and \(-1.64\) eV the other way round. The unoptimised height matters at least as much: in def2-SVP \(t\) is about \(-2.0\), \(-1.7\) and \(-1.1\) eV at bridge heights of 0.05, 0.09 and 0.15 nm. All these are def2-SVP values; the larger def2-TZVP basis is used only for one displaced top-site coupling below.

## What the coupling does to the levels

A state \(c_AA+c_pp_x\) has energy \(E\) if

\[
\begin{aligned}
(E_A-E)c_A+(H_{Ap}-ES_{Ap})c_p&=0,\\
(H_{Ap}-ES_{Ap})c_A+(E_p-E)c_p&=0 .
\end{aligned}
\]

A nonzero solution requires a vanishing determinant:

\[
(E_A-E)(E_p-E)=(H_{Ap}-ES_{Ap})^2 .
\]

The two roots are \(-13.01\) eV and \(-8.08\) eV. For the lower one, the left side is \(4.303\times0.253=1.09\) eV², and the right side is \((-2.795+13.011\times0.1346)^2=1.09\) eV². The lower level lies 0.25 eV below the uncoupled \(p_x\), and the upper one 0.62 eV above the uncoupled \(A\). Within these three orbitals the even \(s\) combination stays at \(-9.62\) eV with no \(p_x\) content. It does couple to fluorine \(p_z\), by 0.84 eV in magnitude, and to fluorine \(2s\); including both raises it to about \(-8.6\) eV. These are shifts of one-electron levels, not adsorption energies.

## From a pair to a row of atoms

On an extended surface the \(s\) orbitals form waves. Consider a row with orbitals at \(x_n=(n+\tfrac12)a\) and amplitudes proportional to \(e^{ikx_n}\). Keep only the two atoms nearest a bridge adsorbate at \(x=0\), and leave aside normalisation and overlap corrections. The element between \(p_x\) and the wave is proportional to

\[
h\,e^{ika/2}-h\,e^{-ika/2}=2ih\sin(ka/2).
\]

It vanishes at \(k=0\), where neighbouring orbitals have the same sign, and is largest in magnitude at \(k=\pi/a\), where their signs alternate. The antisymmetric pair is the local form of such an alternating wave.

For a top-site adsorbate the orbitals sit at \(x_n=na\). The atom beneath contributes nothing, but its two neighbours contribute \(2ih'\sin(ka)\), where \(h'\) is the element with the right-hand neighbour. The zero thus concerns the orbital beneath, not the whole surface. In a cluster with indium atoms 0.415 nm to each side, the odd combination of these neighbours couples to \(p_x\) with \(t=-0.08\) eV, while the central \(s\) orbital still gives zero.

## How far the simple picture can be trusted

The largest omitted coupling computed here for the top site is to another orbital on the same indium atom. Indium \(5p_x\) is odd, as fluorine \(2p_x\) is, and their coupling is \(-1.20\) eV. This is comparable with the bridge coupling to \(A\). A fluorine \(p_x\) above indium is therefore not generally non-bonding; it is uncoupled from \(s\), not from \(p_x\).

Thermal motion weakens the rule at any instant. Let \(z_0\) now be the height of the adsorbate above the indium atom at the top site. If the adsorbate moves sideways by a small \(\delta\), the direction from it to the indium atom acquires an \(x\) component \(-\delta/z_0\) to first order. The Hamiltonian element and the overlap acquire this factor, while the denominator of \(t\) changes only at second order. Hence

\[
t\simeq-\frac{\delta}{z_0}\left[H_\sigma-S_\sigma\frac{E_s+E_p}{2}\right],
\]

where \(H_\sigma\) and \(S_\sigma\) belong to a \(p\) orbital pointing at the indium atom, and \(E_s\) and \(E_p\) are the diagonal energies of \(s\) and \(p_x\). For a harmonic sideways vibration of angular frequency \(\omega\) and atomic mass \(m\),

\[
\delta_{\rm rms}=\sqrt{\frac{\hbar}{2m\omega}\coth\frac{\hbar\omega}{2k_BT}} .
\]

A rough mode energy of 0.020 eV at 300 K gives 0.0122 nm. At that displacement the linear formula gives 0.109 eV and the direct calculation for the isolated pair 0.108 eV (0.106 eV in def2-TZVP; 0.107 eV in def2-SVP with an indium neighbour on each side). The indium atom is held fixed here, although the relative displacement is what counts; an independent indium vibration of about 0.010 eV would raise it to about 0.016 nm, and the coupling in proportion. The sign reverses for motion to the other side, so a symmetric vibration averages the coupling to zero, but not its square.

Spin-orbit coupling can mix \(p_x\) with \(p_z\), which does couple to the \(s\) orbital beneath. Using the unscreened fluorine nucleus, which overestimates the effect, the mixing element is 0.023 eV. The resulting leakage also depends on the energy separation of \(p_x\) and \(p_z\), which is not evaluated here.

The spacing used here is close to that of an ideal InP crystal, but the atoms of a clean InP(001) surface rearrange. This breaks the assumption of an ideal row and can remove the mirror plane; its effect on the coupling is not calculated here. Adding four phosphorus atoms at ideal positions beneath the bridge changes \(t\) from \(-1.38\) to \(-1.24\) eV, a reduction of about 10% in magnitude, and keeps the even-pair zero. The diagonal energies are more sensitive: \(E_A\) falls from \(-8.7\) to \(-10.7\) eV while \(E_p\) hardly moves, which halves their separation. These atoms lie to either side of the In–In line; the other bridge of the ideal surface, with a phosphorus atom directly beneath the fluorine, is not calculated here.

Charge rearrangement, too, moves the level positions much more than the couplings. In a self-consistent PBE calculation of the top-site F–In pair, the energy of \(s\) minus that of \(p_x\) changes from \(+2.6\) to \(-2.0\) eV, so their order reverses. Electron transfer to fluorine acts in this direction: Löwdin and Mulliken population analyses give fluorine a charge of about \(-0.3\) and \(-0.4\) elementary charges, respectively. The coupling of the downward-pointing \(p\) orbital changes far less, from \(-1.74\) to \(-1.81\) eV, and the \(s\)–\(p_x\) coupling remains zero. These are def2-SVP values; whether the reversal survives in a larger basis is not calculated here. The bridge itself was not treated self-consistently. The bridge levels quoted above therefore illustrate the neutral-atom model and should not be taken as the levels of a real surface. The top-site zero survives because the charge rearranges symmetrically and leaves the mirror intact; the even-pair zero at the bridge holds on the same condition.

## Computed results

```
In-In spacing, rough input: 0.415 nm
F height at top, rough input: 0.200 nm
F height at bridge, rough input: 0.120 nm
F-In distance at bridge: 0.2397 nm
Top: overlap of s and px: 0.000000 (no unit)
Top: coupling t of s and px: 0.0000 eV
Top: same coupling, rotated frame: 0.00000 eV
Top: coupling t of s and p pointing down: -1.7375 eV
Top with two neighbours: t of s and px: 0.0000 eV
Top with one neutral neighbour: overlap s,px: 0.000000 (no unit)
Top with one neutral neighbour: t of s and px: -0.00253 eV
Unit charge beside F: distance along x: 0.415 nm
Unit charge beside F: field at F: 8.361 V/nm
Top: dipole integral of s and px: 0.01088 nm
Unit charge beside F: t of s and px: -0.0897 eV
Unit charge beside F: field estimate of t: -0.0910 eV
Bridge: Hamiltonian element sR,px: -1.9040 eV
Bridge: Hamiltonian element sL,px: 1.9040 eV
Bridge: overlap sR,px: 0.09168 (no unit)
Bridge: overlap sL,px: -0.09168 (no unit)
Bridge: overlap sL,sR (sigma): 0.07192 (no unit)
Bridge: Hamiltonian element A,px: -2.7951 eV
Bridge: overlap A,px: 0.13459 (no unit)
Bridge: on-site energy of A: -8.7075 eV
Bridge: on-site energy of px: -12.7573 eV
Bridge: coupling t of A and px: -1.3755 eV
Bridge: coupling t of even pair and px: 0.0000 eV
Bridge: even coupling, rotated frame: 0.00000 eV
Bridge: lower odd level: -13.0106 eV
Bridge: upper odd level: -8.0840 eV
Bridge: separate even s level: -9.6160 eV
Bond direction cosine: 0.86566 (no unit)
Axial overlap at bridge bond length: 0.10591 (no unit)
Cosine times axial overlap: 0.09168 (no unit)
Isolated pair: Hamiltonian element s,px: -1.9426 eV
Isolated pair: cosine times axial element: -1.9426 eV
Omitted: top In 5px to F 2px coupling: -1.1990 eV
Omitted: top odd neighbour pair coupling: -0.0794 eV
Lateral mode energy, rough input: 0.020 eV
Temperature, rough input: 300 K
Thermal rms displacement along x: 0.01222 nm
Top displaced by rms: computed t: 0.1084 eV
Top displaced by rms: linear estimate: 0.1090 eV
Bridge with P layer: t of A and px: -1.2403 eV
Bridge with P layer: t of even pair and px: 0.0000 eV
Top neutral atoms: s minus px energy: 2.5974 eV
Top self-consistent: s minus px energy: -1.9724 eV
Top self-consistent: t of s and px: 0.0000 eV
Top self-consistent: t of s and p down: -1.8140 eV
F spin-orbit px-pz element, overestimate: 0.0227 eV
```
